**Equibiaxial modulus of a cubic (001) film, with silicon as the example**

The program tests $M=C_{11}+C_{12}-2C_{12}^2/C_{11}$, where $M$ is the in-plane stress divided by the equal in-plane strain, and $C_{11}$ and $C_{12}$ are cubic elastic constants. It solves the full stiffness tensor with a traction-free surface and asserts that the stress agrees with the formula for five in-plane rotations and two values of the shear constant $C_{44}$. It also asserts agreement with the inverted stiffness matrix and with a numerical minimum of the elastic energy. The derivatives of $M$ with respect to the constants are compared with finite differences. For silicon the output gives $M=180.32$ GPa, and a stress of 1.443 GPa at a strain of 0.80 %. With rough third-order constants, the nonlinear true stress is 1.407 GPa; the program asserts that it agrees with the derivative of the relaxed energy and has the correct small-strain limit. The output also lists estimates for temperature, doping, misfit dislocations and a surface miscut of 0.5 degree, the last of which changes the mean in-plane stress by less than 0.01 %.

## Numerical verification

```python
"""Equibiaxial modulus of a cubic crystal with a free (001) surface.

Result under test: M = C11 + C12 - 2*C12**2/C11, where
  stress = M * strain, strain equal in all in-plane directions,
  C11, C12, C44 = cubic elastic constants (GPa),
  normal strain = -(2*C12/C11) * in-plane strain (traction-free surface).
The formula is compared with a full tensor solution, with the inverted
stiffness matrix and with a numerical energy minimum. A strained-silicon
layer serves as example, with estimates of the neglected effects.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar

C11, C12 = 165.7, 63.9        # GPa, given
C44 = 79.6                    # GPa, rough; needed only for other surfaces


def modulus(c11, c12):
    return c11 + c12 - 2 * c12**2 / c11


def stiffness_tensor(c11, c12, c44):
    d = np.eye(3)
    c = (c12 * np.einsum('ij,kl->ijkl', d, d)
         + c44 * (np.einsum('ik,jl->ijkl', d, d)
                  + np.einsum('il,jk->ijkl', d, d)))
    for i in range(3):
        c[i, i, i, i] += c11 - c12 - 2 * c44
    return c


def film_response(c, a, b, n):
    """Unit equibiaxial strain in plane (a, b), free surface with normal n.
    Returns the stress in axes (a, b, n) and the normal strain."""
    axes = np.array([a, b, n], dtype=float)
    axes /= np.linalg.norm(axes, axis=1)[:, None]
    assert np.allclose(axes @ axes.T, np.eye(3), atol=1e-12)
    a, b, n = axes
    imposed = np.outer(a, a) + np.outer(b, b)
    free = [np.outer(n, n), np.outer(a, n) + np.outer(n, a),
            np.outer(b, n) + np.outer(n, b)]

    def stress(strain):
        return np.einsum('ijkl,kl->ij', c, strain)

    matrix = np.column_stack([stress(f) @ n for f in free])
    x = np.linalg.solve(matrix, -stress(imposed) @ n)
    total = imposed + sum(xi * f for xi, f in zip(x, free))
    return axes @ stress(total) @ axes.T, x[0]


M = modulus(C11, C12)
ratio = C12 / C11

# Full tensor solution: in-plane isotropy and independence of C44
for c44 in (C44, 0.5 * C44):
    tensor = stiffness_tensor(C11, C12, c44)
    for angle in np.radians([0, 17, 30, 45, 71]):
        co, si = np.cos(angle), np.sin(angle)
        s, normal = film_response(tensor, [co, si, 0], [-si, co, 0], [0, 0, 1])
        assert np.allclose(s, np.diag([M, M, 0]), atol=1e-9)
        assert abs(normal + 2 * ratio) < 1e-12

# On a (111) surface the shear constant does matter
tensor = stiffness_tensor(C11, C12, C44)
axes111 = ([1, -1, 0], [1, 1, -2], [1, 1, 1])
M111 = film_response(tensor, *axes111)[0][0, 0]
M111_soft = film_response(stiffness_tensor(C11, C12, 0.5 * C44),
                          *axes111)[0][0, 0]
assert abs(M111 - M111_soft) > 10 and M111 > M

# Compliance route
stiff = np.diag([C11 - C12] * 3 + [C44] * 3)
stiff[:3, :3] += C12
compliance = np.linalg.inv(stiff)
E100 = 1 / compliance[0, 0]
nu100 = -compliance[0, 1] / compliance[0, 0]
assert abs(1 / (compliance[0, 0] + compliance[0, 1]) - M) < 1e-9
assert abs(E100 / (1 - nu100) - M) < 1e-9


# Energy route: relaxed energy density for unit in-plane strain equals M
def energy_unit(z):
    v = np.array([1, 1, z, 0, 0, 0])
    return 0.5 * v @ stiff @ v


best = minimize_scalar(energy_unit)
assert abs(best.fun - M) < 1e-6 and abs(best.x + 2 * ratio) < 1e-5

# Sensitivity to the input constants
sens11, sens12 = 1 + 2 * ratio**2, 1 - 4 * ratio
step = 1e-3
fd11 = (modulus(C11 + step, C12) - modulus(C11 - step, C12)) / (2 * step)
fd12 = (modulus(C11, C12 + step) - modulus(C11, C12 - step)) / (2 * step)
assert abs(fd11 - sens11) < 1e-6 and abs(fd12 - sens12) < 1e-6
half_digit = 0.05
rounding = half_digit * (abs(sens11) + abs(sens12))
assert abs(M - 180) < 0.5

# Worked example: coherent strained-silicon layer
strain = 0.0080
thickness_nm = 10.0
stress_GPa = M * strain
normal_strain = -2 * ratio * strain
thickness_m = thickness_nm * constants.nano
force_per_width = stress_GPa * constants.giga * thickness_m
energy_area = M * constants.giga * strain**2 * thickness_m

# Nonlinear elasticity: rough third-order constants of silicon, GPa
C111, C112, C123 = -800.0, -450.0, -75.0


def energy_density(e, z):
    """Energy per undeformed volume; e, z are Lagrangian strains."""
    return (0.5 * C11 * (2 * e**2 + z**2) + C12 * (e**2 + 2 * e * z)
            + C111 / 6 * (2 * e**3 + z**3)
            + C112 / 2 * (2 * e**2 * (e + z) + 2 * z**2 * e)
            + C123 * e**2 * z)


def relaxed(stretch_strain):
    """In-plane and relaxed normal Lagrangian strain."""
    e = stretch_strain + 0.5 * stretch_strain**2

    def normal_stress(z):
        return (C11 * z + 2 * C12 * e + C111 / 2 * z**2
                + C112 / 2 * (4 * z * e + 2 * e**2) + C123 * e**2)
    return e, brentq(normal_stress, -0.05, 0.05, xtol=1e-15)


def true_stress(stretch_strain):
    e, z = relaxed(stretch_strain)
    s1 = (C11 * e + C12 * (e + z) + C111 / 2 * e**2
          + C112 / 2 * (2 * e * (e + z) + e**2 + z**2) + C123 * e * z)
    return s1 / np.sqrt(1 + 2 * z)


stress_nonlinear = true_stress(strain)
h = 1e-5
slope = (energy_density(*relaxed(strain + h))
         - energy_density(*relaxed(strain - h))) / (2 * h)
normal_stretch = np.sqrt(1 + 2 * relaxed(strain)[1])
stress_from_energy = 0.5 * slope / ((1 + strain) * normal_stretch)
assert abs(stress_from_energy - stress_nonlinear) < 1e-6
assert abs(true_stress(1e-6) / 1e-6 - M) < 0.01
change_nonlinear = 100 * (stress_nonlinear / stress_GPa - 1)

# Temperature: rough common coefficient of both constants
temp_coeff = -80e-6           # 1/K
temp_use, temp_ref = 400.0, 300.0
soft = 1 + temp_coeff * (temp_use - temp_ref)
change_temp = 100 * (modulus(C11 * soft, C12 * soft) / M - 1)

# Example of n-type doping: assumed small-strain changes of the constants
dope11, dope12 = -0.01, 0.01
change_doping = 100 * (modulus(C11 * (1 + dope11), C12 * (1 + dope12)) / M - 1)

# Misfit dislocations: in-plane edge part of the 60-degree Burgers vector
lattice_nm = 0.5431
spacing_nm = 1000.0
burgers_edge = 0.5 * lattice_nm / np.sqrt(2)
strain_relieved = burgers_edge / spacing_nm
change_misfit = -100 * strain_relieved / strain

# Miscut about [010]: mean in-plane stress of the tilted surface
miscut_deg = 0.5
t = np.radians(miscut_deg)
s_tilt, _ = film_response(tensor, [np.cos(t), 0, -np.sin(t)], [0, 1, 0],
                          [np.sin(t), 0, np.cos(t)])
change_miscut = 100 * (0.5 * (s_tilt[0, 0] + s_tilt[1, 1]) / M - 1)
for change in (change_nonlinear, change_temp, change_doping,
               change_misfit, change_miscut):
    assert abs(change) < 5

print(f"C11 (given) = {C11:.1f} GPa")
print(f"C12 (given) = {C12:.1f} GPa")
print(f"C44 (rough, other surfaces only) = {C44:.1f} GPa")
print(f"C12/C11 = {ratio:.4f}")
print(f"C12 squared = {C12**2:.2f} GPa^2")
print(f"C11 + C12 (thickness held fixed) = {C11 + C12:.1f} GPa")
print(f"correction 2*C12^2/C11 = {2 * C12**2 / C11:.2f} GPa")
print(f"equibiaxial modulus M(001) = {M:.2f} GPa")
print(f"excess if correction omitted = {100 * ((C11 + C12) / M - 1):.1f} %")
print(f"normal strain / in-plane strain = {-2 * ratio:.4f}")
print(f"Young modulus along cube edge = {E100:.2f} GPa")
print(f"Poisson ratio along cube edge = {nu100:.4f}")
print(f"E/(1-nu) = {E100 / (1 - nu100):.2f} GPa")
print(f"minimum energy / strain^2 = {best.fun:.2f} GPa")
print(f"M(111) for contrast = {M111:.1f} GPa")
print(f"M(111) with C44 halved = {M111_soft:.1f} GPa")
print(f"dM/dC11 = {sens11:.3f}")
print(f"dM/dC12 = {sens12:.3f}")
print(f"rounding of each input = {half_digit:.2f} GPa")
print(f"largest rounding error of M = {rounding:.2f} GPa")
print(f"example: in-plane strain = {100 * strain:.2f} %")
print(f"example: thickness = {thickness_nm:.0f} nm")
print(f"example: stress = {stress_GPa:.3f} GPa")
print(f"example: normal strain = {100 * normal_strain:.3f} %")
print(f"example: force per width = {force_per_width:.2f} N/m")
print(f"example: energy per area = {energy_area:.3f} J/m^2")
print(f"rough C111, C112, C123 = {C111:.0f}, {C112:.0f}, {C123:.0f} GPa")
print(f"nonlinear true stress = {stress_nonlinear:.3f} GPa")
print(f"stress change, nonlinearity = {change_nonlinear:.1f} %")
print(f"rough temperature coefficient = {temp_coeff * 1e6:.0f} ppm/K")
print(f"reference and use temperature = {temp_ref:.0f}, {temp_use:.0f} K")
print(f"stress change, temperature = {change_temp:.1f} %")
print(f"rough doping change of C11 = {100 * dope11:.0f} %")
print(f"rough doping change of C12 = {100 * dope12:.0f} %")
print(f"small-strain stress change, assumed n doping = {change_doping:.1f} %")
print(f"silicon lattice parameter = {lattice_nm:.4f} nm")
print(f"in-plane edge Burgers component = {burgers_edge:.3f} nm")
print(f"assumed dislocation spacing = {spacing_nm:.0f} nm")
print(f"strain relieved = {100 * strain_relieved:.4f} %")
print(f"stress change, dislocations = {change_misfit:.1f} %")
print(f"miscut angle = {miscut_deg:.1f} degree")
print(f"stress change, miscut = {change_miscut:.4f} %")
print("success")
```

Running it gives:

```
C11 (given) = 165.7 GPa
C12 (given) = 63.9 GPa
C44 (rough, other surfaces only) = 79.6 GPa
C12/C11 = 0.3856
C12 squared = 4083.21 GPa^2
C11 + C12 (thickness held fixed) = 229.6 GPa
correction 2*C12^2/C11 = 49.28 GPa
equibiaxial modulus M(001) = 180.32 GPa
excess if correction omitted = 27.3 %
normal strain / in-plane strain = -0.7713
Young modulus along cube edge = 130.13 GPa
Poisson ratio along cube edge = 0.2783
E/(1-nu) = 180.32 GPa
minimum energy / strain^2 = 180.32 GPa
M(111) for contrast = 229.1 GPa
M(111) with C44 halved = 154.8 GPa
dM/dC11 = 1.297
dM/dC12 = -0.543
rounding of each input = 0.05 GPa
largest rounding error of M = 0.09 GPa
example: in-plane strain = 0.80 %
example: thickness = 10 nm
example: stress = 1.443 GPa
example: normal strain = -0.617 %
example: force per width = 14.43 N/m
example: energy per area = 0.115 J/m^2
rough C111, C112, C123 = -800, -450, -75 GPa
nonlinear true stress = 1.407 GPa
stress change, nonlinearity = -2.5 %
rough temperature coefficient = -80 ppm/K
reference and use temperature = 300, 400 K
stress change, temperature = -0.8 %
rough doping change of C11 = -1 %
rough doping change of C12 = 1 %
small-strain stress change, assumed n doping = -1.4 %
silicon lattice parameter = 0.5431 nm
in-plane edge Burgers component = 0.192 nm
assumed dislocation spacing = 1000 nm
strain relieved = 0.0192 %
stress change, dislocations = -2.4 %
miscut angle = 0.5 degree
stress change, miscut = 0.0049 %
success
```
